\section*{Growth or etching? Shifting the zero-deposition balance of BCl$_3$ in H$_2$}

\subsection*{Halogen balance}

A halide MX$_n$ is fed in H$_2$ or inert gas. The gases are ideal and reach equilibrium with an excess of pure solid M at temperature $T$ and total pressure $P$; no other phase condenses. Pressures are in units of $p^\circ=$ 100 kPa.

The feed yields $N$ moles of gas and $N_s$ moles of new solid. Express the deposit as an equivalent pressure, $D=PN_s/N$; $D<0$ means etching. Let $p_i$ be the pressure of the gas M$_{a_i}$H$_{j_i}$X$_{k_i}$. All halogen stays in the gas, so the M fed is $1/n$ of the gaseous halogen. Subtracting the gaseous M, $\sum_i a_ip_i$, gives
\begin{equation}\label{eq:D}
D=\frac1n\Big[p_{\mathrm{HX}}+p_{\mathrm X}+2p_{\mathrm{X_2}}-\sum_i(a_in-k_i)\,p_i\Big].
\end{equation}
Growth stops when free and hydrogen-bound halogen equals the halogen deficit of the M-bearing gases.

\subsection*{Boron model}

Take as reactive gases H$_2$, HCl, BCl$_3$ and BHCl$_2$, with pressures $w,h,b,s$; Ar is a diluent. The deficit is 0 for BCl$_3$ and 1 for BHCl$_2$, so $D=(h-s)/3$. The equilibria are
\begin{align}
\mathrm{BCl_3}+\tfrac32\,\mathrm{H_2}&\rightleftharpoons\mathrm{B(s)}+3\,\mathrm{HCl}, & K_1&=\frac{h^3}{b\,w^{3/2}},\label{eq:r1}\\
\mathrm{BCl_3}+\mathrm{H_2}&\rightleftharpoons\mathrm{BHCl_2}+\mathrm{HCl}, & K_2&=\frac{sh}{bw}.\label{eq:r2}
\end{align}
With $r=s/h$, $b_*=K_1^2/K_2^3$ and $\kappa=K_1/K_2$ they become
\begin{equation}\label{eq:eq}
b=b_*r^3,\qquad h=\kappa r\sqrt w,\qquad D=\tfrac13h(1-r).
\end{equation}
Let $f$ and $g$ be the feed pressures of BCl$_3$ and H$_2$. Reaction \eqref{eq:r1} adds half a mole of gas per mole of boron and reaction \eqref{eq:r2} none, so the feed amounts to $N[1-D/(2P)]$ moles. Boron and hydrogen conservation read
\begin{equation}\label{eq:bal}
f\Big(1-\frac{D}{2P}\Big)=b+s+D,\qquad g\Big(1-\frac{D}{2P}\Big)=w+\frac{h+s}{2}.
\end{equation}
At $D=0$ (subscript 0), $r=1$, and the balanced feed $f=f_*(g,T)$ follows from
\begin{equation}\label{eq:star}
f_*=b_*+h_0,\qquad g=w_0+h_0,\qquad h_0=\kappa\sqrt{w_0}.
\end{equation}
Without Ar, $f+g=P$ gives $\sqrt{w_0}=\sqrt{\kappa^2+P-b_*}-\kappa$, provided $P>b_*$.

\subsection*{Question}

Assume $K_1=$ 0.003 and $K_2=$ 0.03 at $T=$ 1000 K, and constant reaction enthalpies $\Delta H_1=$ 120 kJ/mol and $\Delta H_2=$ 60 kJ/mol. All numerical results belong to this model. An Ar-free feed at $P=$ 1 is set to $D=0$. With $\varepsilon=$ 0.05, find the sign and size of $D$ after each separate change:
\begin{itemize}
\item[(a)] the BCl$_3$ fraction is multiplied by $1+\varepsilon$ at the expense of H$_2$;
\item[(b)] $P$ is multiplied by $1+\varepsilon$ at fixed feed composition;
\item[(c)] a fraction $\varepsilon$ of the whole feed is replaced by Ar;
\item[(d)] a fraction $\varepsilon$ of the H$_2$ is replaced by Ar;
\item[(e)] $T$ rises by $\delta T=$ 10 K.
\end{itemize}

\subsection*{Signs by reasoning}

First let reaction \eqref{eq:r2} equilibrate alone. Then $s=h$ and $b=h^2/[K_2(g-h)]$, so at fixed $g$ the pressures $b$ and $f=b+h$ rise together. The reaction quotient of \eqref{eq:r1} is now $K_1\sqrt{b/b_*}$. Hence boron grows for $f<f_*$ and is etched for $f>f_*$.

In $f_*$, the term $b_*$ is independent of pressure. The term $h_0$ rises with $g$ less than proportionally, since $g=h_0+h_0^2/\kappa^2$.
\begin{itemize}
\item[(a)] $f$ rises while $g$, and with it $f_*$, falls: etching.
\item[(b)] $f$ rises in proportion to $P$, $f_*$ less than proportionally: etching.
\item[(c)] $f$ falls in proportion to $1-\varepsilon$, $f_*$ less than proportionally: growth.
\item[(d)] $f$ is fixed and $f_*$ falls: etching.
\item[(e)] By the van 't Hoff equation, with gas constant $R$,
\begin{equation}\label{eq:vH}
\frac{d\ln b_*}{dT}=\frac{2\Delta H_1-3\Delta H_2}{RT^2},\qquad
\frac{d\ln\kappa}{dT}=\frac{\Delta H_1-\Delta H_2}{RT^2}.
\end{equation}
Both are positive for the assumed enthalpies, so $f_*$ rises: growth.
\end{itemize}

\subsection*{Sizes by calculation}

Linearise about the balance point. With $s=h-3D$, Eq.~\eqref{eq:eq} gives
\begin{equation}
\delta b=\delta b_*-\frac{9b_*D}{h_0},\qquad
\delta w=2w_0\Big(\frac{\delta h+3D}{h_0}-\delta\ln\kappa\Big).
\end{equation}
Insert these in \eqref{eq:bal} and define $\sigma=h_0/(h_0+2w_0)$:
\begin{align}
\delta f&=\delta b_*+\delta h-\Big(\frac{9b_*}{h_0}+2-\frac{f}{2P}\Big)D,\\
\delta g&=\frac{\delta h}{\sigma}-2w_0\,\delta\ln\kappa+\Big(\frac{6w_0}{h_0}-\frac32+\frac{g}{2P}\Big)D.
\end{align}
Eliminating $\delta h$ leaves
\begin{align}
CD&=\sigma\,\delta g+\delta b_*+2\sigma w_0\,\delta\ln\kappa-\delta f,\label{eq:lin}\\
C&=\frac{9b_*}{h_0}+5-\frac92\sigma+\frac{\sigma g-f}{2P}.
\end{align}
Because $0<\sigma<1$ and $f<P$, $C$ is positive. For (b) and (c), use $f-\sigma g=b_*+\sigma w_0$, which follows from \eqref{eq:star}.

The starting state has $b_*=$ 0.333, $\kappa=$ 0.100, $w_0=$ 0.522, $h_0=$ 0.0723, $f=$ 0.406 and $g=$ 0.594. Thus $\sigma=$ 0.0647 and $C=$ 46.0. The linear column evaluates \eqref{eq:lin}. The full column solves \eqref{eq:eq} and \eqref{eq:bal} numerically, with \eqref{eq:vH} integrated for (e).

\begin{center}
\begin{tabular}{clrr}
\hline
Change & $CD$ to first order & $Dp^\circ$, linear (Pa) & $Dp^\circ$, full (Pa)\\
\hline
(a) & $-\varepsilon(1+\sigma)f$ & $-46.9$ & $-46.1$\\
(b) & $-\varepsilon(b_*+\sigma w_0)$ & $-39.9$ & $-40.8$\\
(c) & $+\varepsilon(b_*+\sigma w_0)$ & $39.9$ & $38.9$\\
(d) & $-\varepsilon\sigma g$ & $-4.18$ & $-4.13$\\
(e) & $\delta b_*+2\sigma w_0\,\delta\ln\kappa$ & $62.8$ & $64.2$\\
\hline
\end{tabular}
\end{center}

All five signs are as predicted; the largest deviation of a linear value from the full one is 2.6\%. Argon acts in either direction: to first order, the growth in (c) is 9.5 times the etching in (d). Without BHCl$_2$, Eq.~\eqref{eq:D} would give $D=h/3>0$ for every feed containing BCl$_3$ and H$_2$. The balance point and the three etching responses therefore come from the halogen deficit of BHCl$_2$.